# How Atoms Landing on a Terrace Divide Between Its Two Steps: verification in Python

```python
"""Capture of deposited atoms by the two steps bounding a terrace.

Result under test (no desorption, no islands, stationary steps, equal
reference densities at both steps):
    p_up = (L/2 + dp_down) / (L + dp_up + dp_down)
where p_up is the fraction joining the ascending step at x = 0, L is the
terrace width, and the two kinetic lengths are D / (attachment velocity) at
the ascending step (len_up) and at the descending step (len_down).
In the code: p_up = (L/2 + len_down) / (L + len_up + len_down).
The formula is compared with a symbolic solution of the diffusion problem,
with the master equation of a hopping lattice, and with a moving-step
boundary-value problem. Coverage means adatoms per lattice site.
"""
import numpy as np
import sympy as sp
from scipy.constants import k as k_boltzmann, e as charge
from scipy.integrate import solve_bvp


def fraction_up(width, len_up, len_down):
    return (width / 2 + len_down) / (width + len_up + len_down)


def lattice(n, hop, r_up, r_down, flux, desorb=0.0, c_up=0.0, c_down=0.0):
    """Steady master equation: coverage, net currents, capture probability."""
    loss = np.zeros((n, n))
    for i in range(n - 1):
        loss[i, i] += hop
        loss[i + 1, i + 1] += hop
        loss[i, i + 1] -= hop
        loss[i + 1, i] -= hop
    loss[0, 0] += r_up
    loss[-1, -1] += r_down
    loss += desorb * np.eye(n)
    source = np.full(n, float(flux))
    source[0] += r_up * c_up          # detachment from the ascending step
    source[-1] += r_down * c_down     # detachment from the descending step
    coverage = np.linalg.solve(loss, source)
    exit_up = np.zeros(n)
    exit_up[0] = r_up
    capture = np.linalg.solve(loss.T, exit_up)
    j_up = r_up * (coverage[0] - c_up)
    j_down = r_down * (coverage[-1] - c_down)
    return coverage, j_up, j_down, capture


# Symbolic solution of the continuum problem from its definition
x, L, lu, ld, F, D, ref = sp.symbols("x L lu ld F D ref", positive=True)
C1, C2 = sp.symbols("C1 C2")
rho = sp.Function("rho")
general = sp.dsolve(D * rho(x).diff(x, 2) + F, rho(x)).rhs
slope = sp.diff(general, x)
constants = sp.solve(
    [lu * slope.subs(x, 0) - (general.subs(x, 0) - ref),
     ld * slope.subs(x, L) + (general.subs(x, L) - ref)],
    [C1, C2], dict=True)[0]
solution = general.subs(constants)
p_symbolic = D * sp.diff(solution, x).subs(x, 0) / (F * L)
p_formula = fraction_up(L, lu, ld)
assert sp.simplify(p_symbolic - p_formula) == 0
profile = ref + F / D * (L * p_formula * (x + lu) - x**2 / 2)
assert sp.simplify(solution - profile) == 0
mean_symbolic = sp.integrate(sp.expand(solution - ref), (x, 0, L)) / L
mean_formula = F / D * (L * (L / 2 + lu) * (L / 2 + ld) / (L + lu + ld)
                        - L**2 / 6)
assert sp.simplify(mean_symbolic - mean_formula) == 0

# Lattice tests, lengths in units of the lattice spacing
for n, r_up, r_down in [(5, 1.0, 0.3), (12, 0.2, 0.7), (40, 3.0, 0.02),
                        (25, 0.4, 0.4)]:
    hop, flux = 1.0, 0.001
    a_up, a_down = hop / r_up - 0.5, hop / r_down - 0.5
    total = n + a_up + a_down
    p = fraction_up(n, a_up, a_down)
    cov, j_up, j_down, capture = lattice(n, hop, r_up, r_down, flux)
    centre = np.arange(n) + 0.5
    assert abs(j_up / (flux * n) - p) < 1e-10
    assert abs(j_down / (flux * n) - (1 - p)) < 1e-10
    assert np.allclose(capture, (n - centre + a_down) / total, atol=1e-10)
    assert abs(capture.mean() - p) < 1e-10
    continuum = flux / hop * (n * p * (centre + a_up) - centre**2 / 2)
    assert np.allclose(cov - continuum, flux / (8 * hop), rtol=1e-6, atol=1e-12)
    # equal reference densities leave the net fraction unchanged
    j_equal = lattice(n, hop, r_up, r_down, flux, c_up=0.01, c_down=0.01)[1]
    assert abs(j_equal / (flux * n) - p) < 1e-9
    # unequal reference densities add a current
    j_unequal = lattice(n, hop, r_up, r_down, flux, c_up=0.01, c_down=0.03)[1]
    assert abs(j_unequal - (flux * n * p + hop * 0.02 / total)) < 1e-10
    # same fraction when both edges are placed half a spacing further out
    shifted = fraction_up(n + 1, hop / r_up - 1, hop / r_down - 1)
    assert abs(j_up / (flux * n) - shifted) < 1e-10

# Moving steps: unknowns are coverage, current towards x = 0, running integral
w_m, d_m, f_m, up_m, down_m = 1.0, 1.0, 0.05, 0.05, 1.2
speed = f_m * w_m


def moving_rhs(pos, y):
    return np.vstack([(y[1] - speed * y[0]) / d_m,
                      np.full_like(pos, -f_m), y[0]])


def moving_bc(left, right):
    return np.array([left[1] - d_m / up_m * left[0],
                     right[1] + d_m / down_m * right[0], left[2]])


mesh = np.linspace(0, w_m, 101)
moving = solve_bvp(moving_rhs, moving_bc, mesh, np.zeros((3, mesh.size)),
                   tol=1e-9, max_nodes=20000)
assert moving.success
p_moving = moving.y[1, 0] / (f_m * w_m)
p_static = fraction_up(w_m, up_m, down_m)
mean_moving = moving.y[2, -1] / w_m
shift_rule = w_m * mean_moving / (w_m + up_m + down_m)
assert abs(p_moving - p_static - shift_rule) < 1e-7
assert p_moving - p_static > 1e-4

# Worked example with round model parameters. Adatoms do meet at this flux, so
# the fractions here and in the scans assume that pairs break up quickly.
a, n_sites, temperature = 0.25, 40, 300.0
e_diff, e_step, attempt, flux = 0.5, 0.1, 1e13, 0.01
kt = k_boltzmann * temperature / charge
hop = attempt * np.exp(-e_diff / kt)
r_up, r_down = hop, hop * np.exp(-e_step / kt)
width = n_sites * a
len_up, len_down = a * (hop / r_up - 0.5), a * (hop / r_down - 0.5)
total = width + len_up + len_down
p = fraction_up(width, len_up, len_down)
cov, j_up, j_down, capture = lattice(n_sites, hop, r_up, r_down, flux)
assert abs(j_up / (flux * n_sites) - p) < 1e-9
diffusion = hop * a**2
mean_cov = flux / diffusion * (width * (width / 2 + len_up)
                               * (width / 2 + len_down) / total - width**2 / 6)
assert abs(cov.mean() / mean_cov - 1) < 1e-2   # lattice offset of order flux/hop

print(f"lattice spacing a = {a} nm, sites = {n_sites}, L = {width:.2f} nm")
print(f"temperature = {temperature:.0f} K, kT = {kt:.6f} eV")
print(f"diffusion barrier = {e_diff} eV, extra step barrier = {e_step} eV")
print(f"attempt rate = {attempt:.1e} 1/s, flux = {flux} per site per s")
print(f"hop rate in each direction = {hop:.4e} 1/s")
print(f"diffusion constant = {diffusion:.4e} nm^2/s")
print(f"exit rate over descending step = {r_down:.4e} 1/s")
print(f"barrier factor exp(E/kT) = {hop / r_down:.3f}")
print(f"kinetic length, ascending side dp = {len_up:.4f} nm")
print(f"kinetic length, descending side dm = {len_down:.4f} nm")
print(f"L/2 + dm = {width / 2 + len_down:.4f} nm, L + dp + dm = {total:.4f} nm")
print(f"fraction to ascending step, formula = {p:.6f}")
print(f"fraction to ascending step, lattice = {j_up / (flux * n_sites):.6f}")
print(f"fraction to descending step, lattice = {j_down / (flux * n_sites):.6f}")
print(f"atoms landing per s per lattice row = {flux * n_sites:.4f} 1/s")
print(f"current to ascending step = {j_up:.5f} 1/s per row")
print(f"current to descending step = {j_down:.5f} 1/s per row")
print(f"capture probability by ascending step, first site = {capture[0]:.5f}")
print(f"capture probability by ascending step, last site = {capture[-1]:.5f}")
print(f"coverage, first site = {cov[0]:.4e}, last site = {cov[-1]:.4e}")
print(f"mean coverage, continuum = {mean_cov:.4e}, lattice = {cov.mean():.4e}")
print(f"estimated shift of fraction by step motion = {width * mean_cov / total:.2e}")

print("Terrace width scan at the same barrier (lattice, stationary steps):")
for n in (10, 40, 160, 640):
    j = lattice(n, hop, r_up, r_down, flux)[1] / (flux * n)
    assert abs(j - fraction_up(n * a, len_up, len_down)) < 1e-8
    print(f"  L = {n * a:.1f} nm: fraction up = {j:.5f}")

print("Step barrier scan at L of the example (lattice):")
for barrier in (0.0, 0.05, 0.1, 0.2):
    r = hop * np.exp(-barrier / kt)
    j = lattice(n_sites, hop, r_up, r, flux)[1] / (flux * n_sites)
    length = a * (np.exp(barrier / kt) - 0.5)
    assert abs(j - fraction_up(width, len_up, length)) < 1e-8
    print(f"  E = {barrier:.2f} eV: dm = {length:.3f} nm, fraction up = {j:.5f}")

c_up = 1e-4
j_ref = lattice(n_sites, hop, r_up, r_down, flux, c_up=c_up)[1]
change = -diffusion * c_up / (a * total)
assert abs(j_ref - j_up - change) < 1e-9
print(f"reference coverage {c_up:.0e} at ascending step only:")
print(f"  change of current = {change:.5f} 1/s per row")
print(f"  net fraction up = {j_ref / (flux * n_sites):.5f}")

reach = 20
cov_d, up_d, down_d, _ = lattice(n_sites, hop, r_up, r_down, flux,
                                 desorb=hop / reach**2)
up_d, down_d = up_d / (flux * n_sites), down_d / (flux * n_sites)
share = up_d / (up_d + down_d)
assert up_d < p - 0.01 and abs(share - p) > 0.01
print(f"with desorption, diffusion length before desorption = {reach * a:.2f} nm:")
print(f"  up = {up_d:.5f}, down = {down_d:.5f}, lost = {1 - up_d - down_d:.5f}")
print(f"  share of captured atoms going up = {share:.5f}")

print("Exaggerated moving-step test (L = D = 1, dimensionless):")
print(f"  flux = {f_m}, dp = {up_m}, dm = {down_m}, mean coverage = {mean_moving:.6f}")
print(f"  static fraction = {p_static:.6f}, moving fraction = {p_moving:.6f}")
print(f"  shift = {p_moving - p_static:.6f}, L*mean/(L+dp+dm) = {shift_rule:.6f}")
print("success")
```

It prints:

```
lattice spacing a = 0.25 nm, sites = 40, L = 10.00 nm
temperature = 300 K, kT = 0.025852 eV
diffusion barrier = 0.5 eV, extra step barrier = 0.1 eV
attempt rate = 1.0e+13 1/s, flux = 0.01 per site per s
hop rate in each direction = 3.9845e+04 1/s
diffusion constant = 2.4903e+03 nm^2/s
exit rate over descending step = 8.3261e+02 1/s
barrier factor exp(E/kT) = 47.855
kinetic length, ascending side dp = 0.1250 nm
kinetic length, descending side dm = 11.8387 nm
L/2 + dm = 16.8387 nm, L + dp + dm = 21.9637 nm
fraction to ascending step, formula = 0.766661
fraction to ascending step, lattice = 0.766661
fraction to descending step, lattice = 0.233339
atoms landing per s per lattice row = 0.4000 1/s
current to ascending step = 0.30666 1/s per row
current to descending step = 0.09334 1/s per row
capture probability by ascending step, first site = 0.98862
capture probability by ascending step, last site = 0.54470
coverage, first site = 7.6965e-06, last site = 1.1210e-04
mean coverage, continuum = 9.0852e-05, lattice = 9.0893e-05
estimated shift of fraction by step motion = 4.14e-05
Terrace width scan at the same barrier (lattice, stationary steps):
  L = 2.5 nm: fraction up = 0.90493
  L = 10.0 nm: fraction up = 0.76666
  L = 40.0 nm: fraction up = 0.61271
  L = 160.0 nm: fraction up = 0.53406
Step barrier scan at L of the example (lattice):
  E = 0.00 eV: dm = 0.125 nm, fraction up = 0.50000
  E = 0.05 eV: dm = 1.604 nm, fraction up = 0.56306
  E = 0.10 eV: dm = 11.839 nm, fraction up = 0.76666
  E = 0.20 eV: dm = 572.397 nm, fraction up = 0.99120
reference coverage 1e-04 at ascending step only:
  change of current = -0.04535 1/s per row
  net fraction up = 0.65328
with desorption, diffusion length before desorption = 5.00 nm:
  up = 0.44169, down = 0.11104, lost = 0.44726
  share of captured atoms going up = 0.79910
Exaggerated moving-step test (L = D = 1, dimensionless):
  flux = 0.05, dp = 0.05, dm = 1.2, mean coverage = 0.012338
  static fraction = 0.755556, moving fraction = 0.761039
  shift = 0.005484, L*mean/(L+dp+dm) = 0.005484
success
```
